# Homogeneous coercive field from remanent polarization and permittivity: an examination question: a program that tests the result

```python
"""Coercive field of a uniform ferroelectric with a quartic Landau energy.

Result under test: for f(D) = a D^2/2 + b D^4/4 at fixed field E,
    a = -1/(2 eps0 eps_r),  b = 1/(2 eps0 eps_r Pr^2),
    Ec = Pr / (3 sqrt(3) eps0 eps_r).
D: electrode charge per area (C/m^2); Pr: its value at zero field;
eps_r: small-signal relative permittivity of the remanent state;
Ec: smallest reverse field that switches the uniform state (V/m).
Two comparisons use the same Pr and eps_r: polarization P as the Landau
variable with D = eps0 E + P, and an energy with D^4 and D^6 terms only.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import epsilon_0 as eps0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

Pr = 0.2
eps_r = 30.0
field_scale = Pr / (eps0 * eps_r)


def quartic_coefficients(relative_response):
    a = -1.0 / (2.0 * eps0 * relative_response)
    return a, -a / Pr**2


def remanence_and_permittivity(energy, background):
    """Solve the equation of state near Pr; D = background*eps0*E + variable."""
    field_of = energy.deriv()

    def charge(E):
        x = brentq(lambda y: field_of(y) - E, 0.85 * Pr, 1.2 * Pr, xtol=1e-15)
        return x + background * eps0 * E

    dE = 1e-4 * field_scale
    slope = (charge(dE) - charge(-dE)) / (2.0 * dE)
    return charge(0.0), slope / eps0


def relax(energy, E, start):
    """Overdamped relaxation at constant field; time is dimensionless."""
    field_of = energy.deriv()
    mobility = eps0 * eps_r
    run = solve_ivp(lambda t, y: mobility * (E - field_of(y)), (0.0, 1e4),
                    [start], method="LSODA", rtol=1e-9, atol=1e-12)
    assert run.success
    return run.y[0, -1]


def switching_field(energy):
    """Bisect for the smallest reverse field that reverses the state."""
    low, high = 0.0, field_scale
    assert relax(energy, -low, Pr) > 0 > relax(energy, -high, Pr)
    for _ in range(28):
        middle = 0.5 * (low + high)
        if relax(energy, -middle, Pr) > 0:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


# Quartic energy in D
a, b = quartic_coefficients(eps_r)
energy_D = Polynomial([0, 0, a / 2, 0, b / 4])
Ec = Pr / (3 * np.sqrt(3) * eps0 * eps_r)
Pr_found, eps_found = remanence_and_permittivity(energy_D, 0.0)
Ec_found = switching_field(energy_D)
assert np.isclose(Pr_found, Pr, rtol=1e-9)
assert np.isclose(eps_found, eps_r, rtol=1e-6)
# The state D = 0 is unstable: a small seed grows to full remanence
assert np.isclose(relax(energy_D, 0.0, 0.01 * Pr), Pr, rtol=1e-6)
# Finite relaxation time and integration error limit the bisection
assert np.isclose(Ec_found, Ec, rtol=1e-4)
assert abs(Ec_found / 1e8 - 1.45) < 0.01

# States before and after the jump
before = max(energy_D.deriv(2).roots().real)
after = relax(energy_D, -1.00001 * Ec_found, Pr)
assert np.isclose(before, Pr / np.sqrt(3), rtol=1e-9)
assert np.isclose(after, -2 * Pr / np.sqrt(3), rtol=1e-4)

# Quartic energy in P, with the vacuum term kept separate
a_P, b_P = quartic_coefficients(eps_r - 1)
energy_P = Polynomial([0, 0, a_P / 2, 0, b_P / 4])
Pr_P, eps_P = remanence_and_permittivity(energy_P, 1.0)
Ec_P = switching_field(energy_P)
assert np.isclose(Pr_P, Pr, rtol=1e-9)
assert np.isclose(eps_P, eps_r, rtol=1e-6)
assert np.isclose(Ec_P, Ec * eps_r / (eps_r - 1), rtol=1e-4)

# Energy with D^4 and D^6 terms, same remanence and permittivity
b6 = -1.0 / (2 * eps0 * eps_r * Pr**2)
c6 = 1.0 / (2 * eps0 * eps_r * Pr**4)
energy_6 = Polynomial([0, 0, 0, 0, b6 / 4, 0, c6 / 6])
Pr_6, eps_6 = remanence_and_permittivity(energy_6, 0.0)
Ec_6 = switching_field(energy_6)
before_6 = max(energy_6.deriv(2).roots().real)
assert np.isclose(Pr_6, Pr, rtol=1e-9)
assert np.isclose(eps_6, eps_r, rtol=1e-6)
assert np.isclose(before_6, Pr * np.sqrt(3 / 5), rtol=1e-9)
assert np.isclose(Ec_6, 0.2 * 0.6**1.5 * field_scale, rtol=1e-4)

print(f"vacuum permittivity eps0 = {eps0:.5e} F/m")
print(f"input remanence Pr = {Pr:.3f} C/m^2")
print(f"input relative permittivity eps_r = {eps_r:.1f}")
print("Quartic energy, variable D")
print(f"  a = {a:.4e} m/F")
print(f"  b = {b:.4e} V m^5/C^3")
print(f"  remanence recovered = {Pr_found:.6f} C/m^2")
print(f"  permittivity recovered = {eps_found:.5f}")
print(f"  linear scale Pr/(eps0 eps_r) = {field_scale:.4e} V/m")
print(f"  D before jump = {before:.4f} C/m^2")
print(f"  D after jump = {after:.4f} C/m^2")
print(f"  Ec from formula = {Ec:.4e} V/m")
print(f"  Ec from relaxation = {Ec_found:.4e} V/m")
print(f"  Ec from formula = {Ec / 1e8:.3f} MV/cm")
print("Quartic energy, variable P")
print(f"  a = {a_P:.4e} m/F")
print(f"  b = {b_P:.4e} V m^5/C^3")
print(f"  permittivity recovered = {eps_P:.5f}")
print(f"  Ec from relaxation = {Ec_P / 1e8:.3f} MV/cm")
print(f"  ratio to variable D = {Ec_P / Ec_found:.4f}")
print("Energy with D^4 and D^6 terms only")
print(f"  b6 = {b6:.4e} V m^5/C^3")
print(f"  c6 = {c6:.4e} V m^9/C^5")
print(f"  remanence recovered = {Pr_6:.6f} C/m^2")
print(f"  permittivity recovered = {eps_6:.5f}")
print(f"  D before jump = {before_6:.4f} C/m^2")
print(f"  Ec from relaxation = {Ec_6 / 1e8:.3f} MV/cm")
print(f"  ratio to quartic = {Ec_6 / Ec_found:.4f}")
print("all good")
```

Running it gives:

```
vacuum permittivity eps0 = 8.85419e-12 F/m
input remanence Pr = 0.200 C/m^2
input relative permittivity eps_r = 30.0
Quartic energy, variable D
  a = -1.8823e+09 m/F
  b = 4.7059e+10 V m^5/C^3
  remanence recovered = 0.200000 C/m^2
  permittivity recovered = 30.00000
  linear scale Pr/(eps0 eps_r) = 7.5294e+08 V/m
  D before jump = 0.1155 C/m^2
  D after jump = -0.2309 C/m^2
  Ec from formula = 1.4490e+08 V/m
  Ec from relaxation = 1.4490e+08 V/m
  Ec from formula = 1.449 MV/cm
Quartic energy, variable P
  a = -1.9473e+09 m/F
  b = 4.8681e+10 V m^5/C^3
  permittivity recovered = 30.00000
  Ec from relaxation = 1.499 MV/cm
  ratio to variable D = 1.0345
Energy with D^4 and D^6 terms only
  b6 = -4.7059e+10 V m^5/C^3
  c6 = 1.1765e+12 V m^9/C^5
  remanence recovered = 0.200000 C/m^2
  permittivity recovered = 30.00001
  D before jump = 0.1549 C/m^2
  Ec from relaxation = 0.700 MV/cm
  ratio to quartic = 0.4830
all good
```
